\section*{Why oxidizing FeCrAl foils can use nearly all their aluminium}

\section{A foil that empties evenly}

A ferritic Fe--20Cr--5Al foil, 50~$\mu$m thick, oxidizes at 1473~K in a model calculation. After 72~h its surface has fallen from 5 to 0.5~wt\% aluminium. Its mean aluminium content is then above the surface value by a mere 0.0018~wt\%. Nine tenths of the aluminium has left through the two faces, and almost no gradient was needed to move most of it.

The gradient is small because the alumina scale takes aluminium slowly compared with the rate at which the metal can deliver it. This does not by itself guarantee nearly complete use. The scale must also remain protective while the surface content becomes low, and the surface must survive a sudden drop at the start of oxidation. These three requirements depend differently on diffusivity, thickness and spallation.

The foil occupies $-L<x<L$, with $L=25~\mu$m. Let $c(x,t)$ be the aluminium mass per volume, $c_s$ its value at the faces, $\bar c$ its mean and $c_0$ its initial uniform value. The outward flux $J(t)>0$ is the mass lost per area and time at each face. The diffusivity $D$, the density $\rho$ and $L$ are constant, edges are ignored, and all lost aluminium enters Al$_2$O$_3$. Weight percent is $100\,c/\rho$. Failure means that $c_s$ has reached a threshold $c_{\rm crit}$, below which the alumina scale is no longer maintained. Until then the scale, not the alloy, sets $J$.

\section{How large a gradient the flux needs}

By symmetry, half the foil suffices. Its aluminium content per area is $L\bar c$, and it loses $J$ through one face:
\begin{equation}
L\frac{d\bar c}{dt}=-J .
\label{eq:balance}
\end{equation}
With a constant flux, an initial disturbance of the profile is a sum of modes $\cos(n\pi x/L)$, which decay at rates $n^2\pi^2D/L^2$. Once they have died out, every point loses concentration at the same rate, $-J/L$. The diffusion equation $\partial_t c=D\,\partial_x^2c$ then becomes
\begin{equation}
D\frac{\partial^2c}{\partial x^2}=-\frac JL .
\end{equation}
There is no flux through the midplane, so one integration gives $\partial_xc=-Jx/(DL)$. At $x=L$ the outward flux $-D\,\partial_xc$ equals $J$, as it must. A second integration, from $x$ to the face, gives
\begin{equation}
c(x)=c_s+\frac{J}{2DL}\left(L^2-x^2\right).
\label{eq:profile}
\end{equation}
The mean of $x^2$ over $0<x<L$ is $L^2/3$, so the mean of the bracket is $2L^2/3$. Hence
\begin{equation}
\bar c-c_s=\frac{JL}{3D},\qquad c(0)-c_s=\frac{JL}{2D}.
\label{eq:gap}
\end{equation}

A real flux changes with time, and the profile lags behind it. To find the lag, write $c=\bar c+u_0+u_1+\dots$, where each $u_i$ has zero mean. Equation~\eqref{eq:profile} gives the first term,
\begin{equation}
u_0=\frac{J}{DL}\left(\frac{L^2}{6}-\frac{x^2}{2}\right).
\end{equation}
The next term supplies the time derivative of $u_0$ that was left out, $D\,\partial_x^2u_1=\partial_tu_0$. Two integrations with zero midplane flux give
\begin{equation}
u_1=\frac{1}{D^2L}\frac{dJ}{dt}\left(\frac{L^2x^2}{12}-\frac{x^4}{24}-\frac{7L^4}{360}\right).
\end{equation}
The last constant makes the mean vanish, since $1/36-1/120=7/360$. The slope of $u_1$ is zero at $x=L$, so the full surface flux is still carried by $u_0$. At the face the bracket equals $L^4(1/12-1/24-7/360)=L^4/45$. Since $\bar c-c_s=-u_0(L)-u_1(L)$ to this order,
\begin{equation}
\bar c-c_s=\frac{L}{3D}\left[J-\frac{L^2}{15D}\frac{dJ}{dt}+\dots\right].
\label{eq:lag}
\end{equation}
A falling flux therefore leaves a gap slightly larger than $JL/(3D)$: the interior still remembers the larger flux of a moment ago. As a test, the diffusion equation was solved numerically with $D=L=1$ and $J=1-0.2t$. At $t=2$ the gap exceeded $JL/(3D)$ by 0.00448, where Eq.~\eqref{eq:lag} predicts $0.2/45=0.00444$. For a linear flux the higher terms vanish, so the prediction is exact once the initial modes have decayed; the 1\% difference is the discretization error of the numerical solution.

For the foil, $D=10^{-8}$~cm$^2$/s gives $L^2/D=625$~s, against a life of 72~h, or $2.6\times10^5$~s. The quasi-steady description is good for nearly all of that life, but not for its beginning.

\section{How much aluminium is used}

Let $m$ be the aluminium mass consumed per face and $U=m/(c_0L)$ the used fraction. Equation~\eqref{eq:balance} gives $\bar c=c_0(1-U)$. At failure $c_s=c_{\rm crit}$. With $g=c_{\rm crit}/c_0$, Eq.~\eqref{eq:gap} becomes
\begin{equation}
U=1-g-\frac{JL}{3Dc_0}.
\label{eq:use}
\end{equation}
The unused aluminium has two parts: the threshold share $g$, and the share held back by the gradient.

An adherent scale that thickens parabolically consumes $m=\sqrt{Kt}$, so that
\begin{equation}
J=\frac{dm}{dt}=\frac12\sqrt{\frac Kt}=\frac{K}{2m}=\frac{K}{2Uc_0L}.
\label{eq:flux}
\end{equation}
Inserting this in Eq.~\eqref{eq:use} cancels the thickness:
\begin{equation}
U=1-g-\frac{\varepsilon}{6U},\qquad \varepsilon=\frac{K}{Dc_0^2}.
\label{eq:eps}
\end{equation}
A thicker foil has a longer diffusion path, but it reaches failure later, under a thicker scale and with a proportionately smaller flux. Multiplication by $U$ gives $U^2-(1-g)U+\varepsilon/6=0$, whose larger root is
\begin{equation}
U=\frac12\left[(1-g)+\sqrt{(1-g)^2-\frac{2\varepsilon}{3}}\right].
\label{eq:root}
\end{equation}
For small $\varepsilon$ the smaller root is near $\varepsilon/[6(1-g)]$. It belongs to times far shorter than $L^2/D$, where Eq.~\eqref{eq:gap} does not hold, and is discarded.

The numbers follow from an oxygen-gain constant of $2\times10^{-12}$~g$^2$\,cm$^{-4}$\,s$^{-1}$. Alumina binds 1.124~g of aluminium per gram of oxygen, and the square of this ratio converts the constant:
\begin{equation}
K=(1.124)^2\times2\times10^{-12}=2.53\times10^{-12}~{\rm g^2\,cm^{-4}\,s^{-1}}.
\end{equation}
With $\rho=7.2$~g/cm$^3$, $c_0=0.36$~g/cm$^3$ and
\begin{equation}
\varepsilon=\frac{2.53\times10^{-12}}{10^{-8}\times0.36^2}=1.95\times10^{-3}.
\end{equation}
For a 0.5~wt\% threshold, $g=0.1$ and Eq.~\eqref{eq:root} gives $U=0.8996$. Each face has then consumed $m=0.8996\times9.00\times10^{-4}=8.10\times10^{-4}$~g/cm$^2$. The life is $m^2/K=72$~h, the scale is 3.9~$\mu$m thick, and the final flux is $K/(2m)=1.56\times10^{-9}$~g\,cm$^{-2}$\,s$^{-1}$. The gap is
\begin{equation}
\frac{JL}{3D}=\frac{1.56\times10^{-9}\times2.5\times10^{-3}}{3\times10^{-8}}
=1.30\times10^{-4}~{\rm g/cm^3},
\end{equation}
which is the 0.0018~wt\% of the opening.

To isolate the role of diffusion, consider a hypothetical matrix with $D=10^{-10}$~cm$^2$/s and everything else unchanged. Numerical solutions of the diffusion equation give these used fractions:
\begin{center}
\begin{tabular}{ccc}
threshold (wt\%) & $D=10^{-8}$ cm$^2$/s & $D=10^{-10}$ cm$^2$/s\\
0 & 0.9997 & 0.966\\
0.5 & 0.8996 & 0.862\\
2.0 & 0.5995 & 0.538
\end{tabular}
\end{center}
Equation~\eqref{eq:root} agrees to the digits shown for the fast matrix. For the slow one it is too high by at most 0.002, at the 2~wt\% threshold. Most of that difference is the lag: for a parabolic scale $dJ/dt=-J/(2t)$, and $L^2/(Dt)=\varepsilon/U^2$, so Eq.~\eqref{eq:lag} enlarges the gap by the fraction $\varepsilon/(30U^2)$, here about 2\%.

A hundredfold loss of diffusivity thus costs only about four percentage points of the reservoir at the 0.5~wt\% threshold. Raising the threshold from 0.5 to 2~wt\% costs thirty. In an adherent foil with these parameters, nearly complete use depends chiefly on a low threshold.

\section{The sudden drop at the start}

Fast diffusion matters more at the beginning. The parabolic flux is very large at short times, and only a thin layer of metal can supply it. The foil then behaves as a half-space. Removing unit mass per area from its face lowers the surface concentration, after a delay $\tau$, by $1/\sqrt{\pi D\tau}$. Summing over the flux of Eq.~\eqref{eq:flux} gives
\begin{align}
c_0-c_s&=\int_0^t\frac12\sqrt{\frac{K}{t'}}\,\frac{dt'}{\sqrt{\pi D(t-t')}}\nonumber\\
&=\frac12\sqrt{\frac{K}{\pi D}}\int_0^t\frac{dt'}{\sqrt{t'(t-t')}}
=\frac12\sqrt{\frac{\pi K}{D}} .
\label{eq:drop}
\end{align}
The substitution $t'=t\sin^2\theta$ turns the last integrand into $2\,d\theta$ on $0<\theta<\pi/2$, so the integral is $\pi$. The time has cancelled: the surface drops at once and then stays level until depletion reaches the midplane. From then on the finite thickness deepens the drop. Reflections of each removal multiply its effect at the surface by $1+2\sum_{n\ge1}\exp[-n^2L^2/(D\tau)]$, which exceeds one.

Relative to $c_0$, the drop is $\frac12\sqrt{\pi\varepsilon}$. It varies as the square root of $\varepsilon$, whereas the final gap is proportional to $\varepsilon$, so for small $\varepsilon$ the drop is much the larger. In the fast matrix it is 3.9\% of $c_0$, from 5 to 4.80~wt\%. In the slow matrix it is 39\%, to 3.04~wt\%. Numerical solutions give the same values.

A parabolic scale can therefore be supplied from the outset only if
\begin{equation}
c_{\rm crit}<c_0-\frac12\sqrt{\frac{\pi K}{D}} .
\label{eq:start}
\end{equation}
An alloy with the slow diffusivity and a threshold above 3.04~wt\% would fail immediately in this model, with its reservoir almost untouched. Even with a zero threshold the demand cannot be met if $D<\pi K/(4c_0^2)=1.5\times10^{-11}$~cm$^2$/s. A strictly parabolic law has an infinite flux at $t=0$, which no real scale has. The full drop of Eq.~\eqref{eq:drop} is reached only if the parabolic regime is established well before depletion reaches the midplane. In the fast foil that leaves about a minute, in which a scale growing from nothing reaches only some 0.06~$\mu$m. If the foil instead starts with an oxide that took a time $t_0$ to grow, replacing $\sqrt{K/t'}$ by $\sqrt{K/(t'+t_0)}$ in Eq.~\eqref{eq:drop} gives a drop of $\sqrt{K/(\pi D)}\,\arctan\sqrt{t/t_0}$. With 0.06~$\mu$m of starting oxide, this is half the full drop after that minute, so failure is no longer immediate for a threshold somewhat above the limit of Eq.~\eqref{eq:start}. The relief is short: the surface of the fast foil still reaches 4.80~wt\% after about ten minutes, with only 3\% of its aluminium used.

\section{Thick sections and spalling scales}

The cancellation of thickness in Eq.~\eqref{eq:eps} requires the scale to grow parabolically and to adhere for the whole life. A plate with $L=1$~mm has a half-thickness 40 times that of the foil. At the same used fraction its scale would have to grow to $40\times3.9$, or about 155~$\mu$m. Long before that, spallation is likely to intervene.

A simple description of repeated spallation, in which each event removes only a small part of the scale, holds the scale thickness near 5~$\mu$m from the start. Alumina of density 3.95~g/cm$^3$ contains 53\% aluminium by mass, so this scale holds $m_h=1.05\times10^{-3}$~g/cm$^2$ of aluminium. The flux stays at $K/(2m_h)=1.21\times10^{-9}$~g\,cm$^{-2}$\,s$^{-1}$. It no longer falls as the section is made thicker, and the gap grows in proportion to $L$.

For the fast matrix $JL/(3Dc_0)=0.011$, and with a 0.5~wt\% threshold Eq.~\eqref{eq:use} gives $U=0.9-0.011=0.889$. For the slow matrix the same ratio is 1.12. A quasi-steady profile would need a gap larger than the whole initial concentration, so the surface fails before such a profile forms. The half-space result applies instead, now with constant flux:
\begin{equation}
c_0-c_s=\int_0^t\frac{J\,d\tau}{\sqrt{\pi D\tau}}=2J\sqrt{\frac{t}{\pi D}} .
\end{equation}
Setting the left side to $(1-g)c_0$ gives the failure time, and $U=Jt/(c_0L)$ then gives
\begin{equation}
t=\frac{\pi D(1-g)^2c_0^2}{4J^2},\qquad
U=\frac{\pi Dc_0(1-g)^2}{4JL}=0.189 .
\label{eq:spall}
\end{equation}
At this time $Dt/L^2=0.056$, so the first reflection term, $\exp(-L^2/Dt)$, is negligible. Numerical solutions give 0.889 and 0.189 for the two matrices. With thickness, flux and threshold held fixed, fast diffusion raises the used fraction of this plate nearly fivefold. The same change of $D$ raised that of the adherent foil from 0.862 to 0.900.

\section{Comparison with real foils}

Foils about 50~$\mu$m thick with about 5~wt\% aluminium are typical of metallic catalyst supports. The temperature of 1473~K is that of a severe laboratory test rather than of normal service. The values of $D$ and of the oxidation constant are rough and may each be wrong by a factor of a few. A threefold smaller $D$ raises the gap only from 0.04\% to 0.11\% of $c_0$. If $K$ is also threefold larger, the gap is 0.33\%, the initial drop 12\% and the life 24~h. The assumption of constant density matters more. At 0.5~wt\%, true mass accounting leaves 9.55\% of the aluminium instead of 10\%, a correction about twelve times the diffusion gap. Aluminium makes up 9.7\% of the atoms, so the loss of nine tenths of it thins the metal by about 9\% if all atoms occupy equal volumes and the shrinkage goes into the thickness. The diffusion path shortens too, and the final gap, as mass per volume, falls by about a tenth. The choice of threshold matters far more than these corrections: between thresholds of 0 and 2~wt\% the used fraction moves from 1.00 to 0.60. Alumina on these alloys often grows more slowly than parabolically. For $m\propto t^{1/3}$ the thickness no longer cancels: the final gap varies as $1/L$, the life as $(c_0-c_{\rm crit})^3L^3$, and the level initial drop of Eq.~\eqref{eq:drop} does not apply. Real foils can also deform under scale stress, and scales can crack; these effects are not estimated here.

At lower temperature the balance depends on which process slows more. With rough activation energies of 2.6~eV for $D$ and 3.6~eV for $K$, $\varepsilon$ falls to $2.6\times10^{-4}$ at 1173~K, and the initial drop to 1.4\% of $c_0$. Transient aluminas, which can form at such temperatures, grow faster. If they raised $K$ a hundredfold, the drop would be 14\%, still tolerable for a threshold of 2~wt\%.

\section{Consequences for design and testing}

For an adherent parabolic scale the life is
\begin{equation}
t_{\rm life}=\frac{(Uc_0L)^2}{K}.
\end{equation}
When $\varepsilon\ll(1-g)^2$, $U$ is close to $1-g$. At fixed $K$ and $c_{\rm crit}$ the life then varies as $(c_0-c_{\rm crit})^2L^2$. Removing the diffusion gap altogether would lengthen the life of the example foil by about $2\times0.00036/0.90$, or 0.08\%. Lowering the threshold from 2 to 0.5~wt\% multiplies it by $(0.8996/0.5995)^2=2.25$. For this foil, effort is better spent on a slower-growing scale, on adherence and on tolerance of low aluminium than on still faster diffusion.

The flat profile also helps in testing. After the first few multiples of $L^2/D$, and while $JL/(3D)$ is small against the content to be measured, a bulk analysis of the metal gives the surface content. In the example the centre exceeds the surface by 0.003~wt\% at failure. A much steeper measured profile would show that some assumption of the model fails; a larger flux or a smaller diffusivity would be the first things to check.

For a new alloy or section, two comparisons are needed. Equation~\eqref{eq:start} tells whether diffusion can supply a parabolic alumina scale at the start; whether the alloy forms such a scale at all is a separate question. The ratio $JL/(3Dc_0)$, with the flux expected near the end of life, tells how much the gradient holds back, as long as the ratio is small. If the scale spalls in small parts, that flux must be the sustained one, and the ratio then sets a limit on thickness. If the whole scale is lost at once, its regrowth brings back a sudden drop like that of Eq.~\eqref{eq:drop}, which can exceed the sustained gap. At the flux of the plate above, the fast matrix loses 1.1\% of its reservoir per millimetre of half-thickness, so a 5\% loss is reached near $L=4.5$~mm. The numerical output below lists the values used here.

\section*{Numbers as computed}
\begin{verbatim}
INPUTS (rough typical values)
temperature = 1473 K
half-thickness L = 25 um
D fast = 1.0e-08 cm2/s, D slow = 1.0e-10 cm2/s
oxygen-gain constant = 2.0e-12 g2/cm4/s
alloy density = 7.2 g/cm3, oxide 3.95 g/cm3
Al consumed per oxygen gained = 1.1243 g/g
K for Al = 2.528e-12 g2/cm4/s
c0 = 0.360 g/cm3, inventory per face = 9.00e-04 g/cm2
CHECKS IN UNITS D = L = J = 1
mean gap = 0.33333, centre gap = 0.50000
ramp lag: solver 0.00448, formula 0.00444
INITIAL SURFACE DROP / c0
fast: eps = 1.951e-03, solver 0.0391, formula 0.0391
  surface just after start = 4.80 wt%
slow: eps = 1.951e-01, solver 0.3914, formula 0.3914
  surface just after start = 3.04 wt%
D at which the drop equals c0 = 1.53e-11 cm2/s
USED FRACTION, ADHERENT SCALE (solver / formula)
fast, 0.0 wt%: 0.99967 / 0.99967, gap/c0 0.00033
fast, 0.5 wt%: 0.89964 / 0.89964, gap/c0 0.00036
fast, 2.0 wt%: 0.59946 / 0.59946, gap/c0 0.00054
slow, 0.0 wt%: 0.96610 / 0.96636, gap/c0 0.03390
slow, 0.5 wt%: 0.86193 / 0.86230, gap/c0 0.03807
slow, 2.0 wt%: 0.53804 / 0.53976, gap/c0 0.06196
FOIL AT 0.5 wt% SURFACE THRESHOLD, FAST
life = 72.0 h, L^2/D = 625 s
flux at failure = 1.561e-09 g/cm2/s
mean gap JL/(3D) = 1.301e-04 g/cm3 = 0.00181 wt%
centre gap JL/(2D) = 0.00271 wt%
scale thickness = 3.87 um
gap/c0: L = 25 um 0.00036, L = 1 mm 0.00036
SPALLING PLATE, L = 1 mm, SCALE HELD AT 5 um, 0.5 wt%
constant flux = 1.209e-09 g/cm2/s
fast: JL/(3D c0) = 0.0112, used 0.8888 / 0.8888
slow: JL/(3D c0) = 1.1197, used 0.1894 / 0.1894
NEGLECTED EFFECTS
Al left at 0.5 wt%: constant density 0.1000, true mass 0.0955
Al atomic fraction = 0.0969 (about the metal shrinkage)
gap/c0 if D is 3 times smaller = 0.00108
rough activation energies: D 2.6 eV, K 3.6 eV
eps at 1173 K = 2.60e-04, initial drop/c0 0.0143
same, K 100 times larger: drop/c0 0.1429
\end{verbatim}
